# Conjugate Pairs and Coalescence of Transmission Zeros in Molecular Junctions: verification in Python

```python
"""
Result under test: for a real symmetric molecular Hamiltonian H with one contact
site per lead (l and r), G = (E - H - Sigma)^-1 has G_lr = P(E)/D(E), where
D = det(E - H - Sigma) and P is a REAL polynomial independent of Sigma.
Zeros of P are real or in conjugate pairs; two real zeros can merge and leave the
axis by a square-root law. A pole of G may cancel a zero of P.
Example: six-site ring, contacts at sites 0 and 2 (meta), site energy eps on
site 1 between them, hopping beta, wide-band self-energies -i*Gamma/2.
Energies in eV.
"""
import numpy as np
from scipy import constants as const

beta, Gamma = -2.5, 0.5
b = abs(beta)
eps_N = -0.5 * b                 # rough Hueckel value, pyridine-like nitrogen
RADIUS = 3.1                     # circle on which the numerator is sampled
rng = np.random.default_rng(7)


def ring(eps, second=0.0, hop_N=beta):
    H = np.zeros((6, 6))
    for i in range(6):
        H[i, (i + 1) % 6] = H[(i + 1) % 6, i] = beta
        H[i, (i + 2) % 6] = H[(i + 2) % 6, i] = second
    H[0, 1] = H[1, 0] = H[1, 2] = H[2, 1] = hop_N
    H[1, 1] = eps
    return H


def lead_sigma(n, l, r, sL=-0.5j * Gamma, sR=-0.5j * Gamma):
    s = np.zeros(n, complex)
    s[l], s[r] = sL, sR
    return s


def green(z, H, sigma):
    z = np.atleast_1d(z)
    n = len(H)
    return np.linalg.inv(z[:, None, None] * np.eye(n) - H - np.diag(sigma))


def numerator(z, H, l=0, r=2, sigma=None, S=None):
    """G_lr times det, from the full complex matrix."""
    n = len(H)
    sigma = lead_sigma(n, l, r) if sigma is None else sigma
    S = np.eye(n) if S is None else S
    A = z * S - H - np.diag(sigma)
    return np.linalg.inv(A)[l, r] * np.linalg.det(A)


def coefficients(H, l=0, r=2, sigma=None, S=None):
    m = len(H) + 2
    pts = RADIUS * np.exp(2j * np.pi * np.arange(m) / m)
    return np.fft.fft([numerator(z, H, l, r, sigma, S) for z in pts]) / m


def zeros(H, l=0, r=2, sigma=None, S=None):
    a = coefficients(H, l, r, sigma, S)
    top = np.nonzero(abs(a) > 1e-11 * abs(a).max())[0][-1]
    z = np.roots(a[:top + 1][::-1]) * RADIUS
    return z[np.argsort(z.real)]


def set_distance(x, y):
    d = abs(x[:, None] - y[None, :]) / (1 + abs(x[:, None]))
    return max(d.min(axis=0).max(), d.min(axis=1).max())


def transmission(E, H, l=0, r=2):
    return Gamma**2 * abs(green(E, H, lead_sigma(len(H), l, r))[:, l, r])**2


def fmt(z):
    return ", ".join(f"{x.real:.4f}{x.imag:+.4f}i" if abs(x.imag) > 1e-5
                     else f"{x.real:.4f}" for x in z)


# ---- general theorem on random real symmetric matrices
n_pairs, trials = 0, 200
for _ in range(trials):
    H = rng.normal(size=(6, 6))
    H = (H + H.T) / 2
    H[0, 2] = H[2, 0] = 1 + abs(rng.normal())
    a = coefficients(H)
    assert abs(a.imag).max() < 1e-9 * abs(a).max()
    rest = [1, 3, 4, 5]
    M = H[np.ix_(rest, rest)] - np.outer(H[rest, 2], H[0, rest]) / H[0, 2]
    z = zeros(H)
    assert len(z) == 4 and set_distance(z, np.linalg.eigvals(M)) < 1e-5
    assert set_distance(z, z.conj()) < 1e-5
    n_pairs += abs(z.imag).max() > 1e-4
    K = H.copy()                               # proportional couplings
    K[2, rest] = -0.7 * K[0, rest]
    K[rest, 2] = K[2, rest]
    assert abs(zeros(K).imag).max() < 1e-5
assert 0 < n_pairs < trials


def det_without(A, rows, cols):
    return np.linalg.det(np.delete(np.delete(A, rows, 0), cols, 1))


# ---- determinant identities used for the cancellation of zeros and poles
A = 0.7 * np.eye(6) - H
sL, sR = 0.2 - 0.4j, -0.1 - 0.3j
full, dl, dr = np.linalg.det(A), det_without(A, 0, 0), det_without(A, 2, 2)
dlr, P = det_without(A, [0, 2], [0, 2]), det_without(A, 0, 2)
D = np.linalg.det(A - np.diag(lead_sigma(6, 0, 2, sL, sR)))
assert np.isclose(D, full - sL * dl - sR * dr + sL * sR * dlr, rtol=1e-9)
assert np.isclose(full * dlr, dl * dr - P**2, rtol=1e-8)
assert np.isclose(numerator(0.7, H), P, rtol=1e-8)

# ---- ring: cubic for the zeros, independence of contact energies and leads
for eps in (0.0, -0.5, -0.9, -1.1, eps_N, 0.7):
    cubic = np.roots([1, 0, -b**2, -b**2 * eps])
    H = ring(eps)
    assert set_distance(zeros(H), cubic) < 1e-6
    H[0, 0], H[2, 2] = 0.6, -0.3
    other = zeros(H, sigma=lead_sigma(6, 0, 2, 0.3 - 1j, -0.2 - 0.1j))
    assert set_distance(other, cubic) < 1e-6
assert np.isclose(numerator(0.4, ring(-0.5)),
                  b**2 * (0.4**3 - b**2 * 0.4 + b**2 * 0.5))


def has_pair(H, S=None):
    z = zeros(H, S=S)
    return bool(np.any((abs(z.imag) > 1e-4) & (abs(z) < 2 * b)))


def critical(build, S=None):
    """First site energy, going down from 0, at which a complex pair exists."""
    assert not has_pair(build(0.0), S)
    lo, hi = 0.0, -0.05
    while not has_pair(build(hi), S):
        lo, hi = hi, hi - 0.05
        assert hi > -4
    for _ in range(35):
        mid = (lo + hi) / 2
        lo, hi = (lo, mid) if has_pair(build(mid), S) else (mid, hi)
    return (lo + hi) / 2


eps_c, E_c = -2 * b / (3 * np.sqrt(3)), b / np.sqrt(3)
eps_c_num = critical(ring)
assert abs(eps_c_num - eps_c) < 1e-6

# ---- square-root law, with derivatives of the numerator by finite differences
h = 1e-2
PEE = (numerator(E_c + h, ring(eps_c)) - 2 * numerator(E_c, ring(eps_c))
       + numerator(E_c - h, ring(eps_c))).real / h**2
Peps = (numerator(E_c, ring(eps_c + h))
        - numerator(E_c, ring(eps_c - h))).real / (2 * h)
rate = -2 * Peps / PEE
assert np.isclose(rate, b**2 / (3 * E_c), rtol=1e-5)
step = 1e-3
split = {}
for delta in (step, -step):
    pair = zeros(ring(eps_c + delta))[1:]
    split[delta] = (pair[1] - pair[0]) / 2
    assert abs(split[delta]**2 / (rate * delta) - 1) < 0.01

# ---- simple zeros survive small real symmetric perturbations
for _ in range(100):
    W = rng.normal(size=(6, 6)) * 0.01
    z = zeros(ring(-0.5) + (W + W.T) / 2)
    z = z[abs(z) < 2 * b]
    assert len(z) == 3 and abs(z.imag).max() < 1e-7

# ---- two side groups in series: zeros cross and stay real
for eb in (-0.2, 0.3, 0.8):
    C = np.zeros((6, 6))
    for i, j in ((0, 1), (1, 2), (2, 3), (1, 4), (2, 5)):
        C[i, j] = C[j, i] = beta
    C[4, 4], C[5, 5] = 0.3, eb
    z = zeros(C, 0, 3)
    assert len(z) == 2 and abs(z - np.sort([0.3, eb])).max() < 1e-5


# ---- power laws of T near simple and double zeros
def doubling_ratio(E0, H, d=1e-3):
    t = transmission(np.array([E0 - 2*d, E0 - d, E0 + d, E0 + 2*d]), H)
    return np.sqrt(t[0] * t[3] / (t[1] * t[2]))


simple_zero = zeros(ring(-0.5))[1].real
ratio_simple = doubling_ratio(simple_zero, ring(-0.5))
ratio_double = doubling_ratio(E_c, ring(eps_c))
assert abs(ratio_simple / 4 - 1) < 0.01 and abs(ratio_double / 16 - 1) < 0.01


# ---- phase jumps of the amplitude between 0.1 and 3.0 eV
def phase_jumps(H):
    g = green(np.linspace(0.1, 3.0, 20001), H, lead_sigma(6, 0, 2))[:, 0, 2]
    return int(np.sum(abs(np.angle(g[1:] / g[:-1])) > np.pi / 2))


jumps = [phase_jumps(ring(e)) for e in (-0.5, eps_c, eps_N)]
assert jumps == [2, 0, 0]

# ---- height of the minimum beyond the merger
HN = ring(eps_N)
T_Ec = transmission(E_c, HN)[0]
D_Ec = np.linalg.det(E_c * np.eye(6) - HN - np.diag(lead_sigma(6, 0, 2)))
assert np.isclose(T_Ec, Gamma**2 * b**8 * (eps_N - eps_c)**2 / abs(D_Ec)**2)
t1, t2 = [transmission(E_c, ring(eps_c - d))[0] for d in (1e-3, 2e-3)]
assert abs(t2 / t1 / 4 - 1) < 0.01
grid = np.linspace(0.5, 2.0, 3001)
TN = transmission(grid, HN)
k_min = int(np.argmin(TN))
assert 0 < k_min < len(grid) - 1


# ---- cancellation by poles: winding number = zeros minus poles in a circle
def winding(center, sigma, rad=0.1):
    c = center + rad * np.exp(2j * np.pi * np.arange(401) / 400)
    g = green(c, HN, sigma)[:, 0, 2]
    return int(round(np.sum(np.angle(g[1:] / g[:-1])) / (2 * np.pi)))


zN = zeros(HN)
z_low = zN[np.argmin(zN.imag)]
s_cancel = 1 / np.linalg.inv(z_low * np.eye(6) - HN)[0, 0]
assert s_cancel.imag < 0
normal = lead_sigma(6, 0, 2)
special = lead_sigma(6, 0, 2, sL=s_cancel)
w_normal = [winding(z, normal) for z in (z_low.conj(), z_low)]
w_special = [winding(z, special) for z in (z_low.conj(), z_low)]
assert w_normal == [1, 1] and w_special == [1, 0]
para_zeros = zeros(ring(0.0), 0, 3)
assert set_distance(para_zeros, np.array([-b, b])) < 1e-6
T_para = transmission(b + 1e-6, ring(0.0), 0, 3)[0]
assert abs(T_para - 1) < 1e-3

# ---- neglected effects: shifts of the critical site energy
t_second, overlap, U = 0.1, 0.25, 4.0
crit_second = [critical(lambda e, s=s: ring(e, second=s))
               for s in (-t_second, t_second)]
S = np.eye(6)
for i in range(6):
    S[i, (i + 1) % 6] = S[(i + 1) % 6, i] = overlap
crit_overlap = critical(ring, S)
crit_hop = critical(lambda e: ring(e, hop_N=1.1 * beta))


def mean_field(eps):
    """Closed-shell on-site repulsion U, isolated ring, six electrons, self-consistent."""
    n = np.ones(6)
    for _ in range(2000):
        H = ring(eps) + np.diag(U / 2 * (n - 1))
        v = np.linalg.eigh(H)[1][:, :3]
        new = 2 * np.sum(v**2, axis=1)
        if abs(new - n).max() < 1e-12:
            return H
        n = 0.5 * n + 0.5 * new
    raise AssertionError("mean field not converged")


crit_U = critical(mean_field)
H_U = mean_field(eps_N)

# ---- temperature
kT = const.k * 300 / const.e
s = np.linspace(-30, 30, 6001)
weight = 0.25 / np.cosh(s / 2)**2 * (s[1] - s[0])
assert abs(weight.sum() - 1) < 1e-8
T_hot_N = np.sum(weight * transmission(E_c + kT * s, HN))
T_hot_c = np.sum(weight * transmission(E_c + kT * s, ring(eps_c)))

# ---- magnetic flux through the ring: a single zero leaves the axis
B, bond = 10.0, 1.40e-10
area = 1.5 * np.sqrt(3) * bond**2
phi = 2 * np.pi * B * area / (const.h / const.e)
HB = ring(-0.5).astype(complex)
HB[3, 4] *= np.exp(1j * phi)
HB[4, 3] = HB[3, 4].conj()
zB = zeros(HB)
shift_B = zB[np.argmin(abs(zB - simple_zero))].imag
first_order = phi * b**2 * (simple_zero + 0.5) / (3 * simple_zero**2 - b**2)
assert abs(abs(shift_B / first_order) - 1) < 0.01
assert set_distance(zB, zB.conj()) > 1e-4

# ---- voltage probe on site 4 (opposite the modified atom)
probe = 0.01
sp = lead_sigma(6, 0, 2)
sp[4] = -0.5j * probe
zp = zeros(ring(-0.5), sigma=sp)
shift_p = zp[np.argmin(abs(zp - simple_zero))].imag
assert set_distance(zp, zp.conj()) > 1e-5


def with_probe(E, H):
    g = abs(green(E, H, sp)[0])**2
    direct = Gamma**2 * g[0, 2]
    a1, a2 = Gamma * probe * g[0, 4], Gamma * probe * g[4, 2]
    return direct + a1 * a2 / (a1 + a2)


T_probe_simple = with_probe(simple_zero, ring(-0.5))
T_probe_N = with_probe(E_c, HN)

print(f"Hopping beta = {beta:.2f} eV, lead broadening Gamma = {Gamma:.2f} eV")
print(f"Random matrices: {trials}, of which with complex pairs: {n_pairs}")
print(f"Critical site energy, formula = {eps_c:.6f} eV")
print(f"Critical site energy, from Green function = {eps_c_num:.6f} eV")
print(f"Energy of the double zero E_c = {E_c:.4f} eV")
for e in (0.0, -0.5, -0.9, -1.0, eps_N):
    print(f"Zeros at eps = {e:.2f} eV: {fmt(zeros(ring(e)))} eV")
print(f"Square-root law: (E-E_c)^2/(eps-eps_c) = {rate:.4f} eV")
print(f"Half-splitting at eps_c + 1 meV = {abs(split[step].real):.5f} eV (real)")
print(f"Half-splitting at eps_c - 1 meV = {abs(split[-step].imag):.5f} eV (imag)")
print(f"Law for both half-splittings = {np.sqrt(rate * step):.5f} eV")
print(f"T ratio on doubling distance, mean of both sides, simple zero = {ratio_simple:.3f}")
print(f"T ratio on doubling distance, mean of both sides, double zero = {ratio_double:.3f}")
print(f"T(E_c) ratio on doubling eps_c - eps = {t2 / t1:.3f}")
print(f"Phase jumps in 0.1-3.0 eV at eps = -0.5, eps_c, {eps_N:.2f} eV: {jumps}")
print(f"T at E_c for eps = {eps_N:.2f} eV: {T_Ec:.3e}")
print(f"Minimum T of the dip there = {TN[k_min]:.3e} at E = {grid[k_min]:.3f} eV")
print(f"Winding at upper, lower zero, ordinary leads: {w_normal}")
print(f"Winding at upper, lower zero, special left lead: {w_special}")
print(f"Special left self-energy = {fmt([s_cancel])} eV")
print(f"Para ring: numerator zeros {fmt(para_zeros)} eV")
print(f"Para ring: T within 1 ueV of E = |beta|: {T_para:.4f}")
print("Neglected effects (rough sizes):")
print(f"eps_c, second-neighbour hopping -{t_second} eV = {crit_second[0]:.3f} eV")
print(f"eps_c, second-neighbour hopping +{t_second} eV = {crit_second[1]:.3f} eV")
print(f"eps_c, fixed Hamiltonian elements, neighbour overlap {overlap} = {crit_overlap:.3f} eV")
print(f"eps_c, hopping to modified atom +10 % = {crit_hop:.3f} eV")
print(f"eps_c (bare), isolated ring, mean-field U = {U:.1f} eV: {crit_U:.3f} eV")
print(f"Zeros with that U at bare eps = {eps_N:.2f} eV: {fmt(zeros(H_U))} eV")
print(f"Site energy of modified atom with that U = {H_U[1, 1]:.3f} eV")
print(f"kT at 300 K = {kT:.5f} eV")
print(f"Thermal T at E_c, eps = {eps_N:.2f} eV, 300 K: {T_hot_N:.3e}")
print(f"Thermal T at E_c, eps = eps_c, 300 K: {T_hot_c:.3e}")
print(f"Flux phase at {B:.0f} T = {phi:.3e} rad")
print(f"Simple zero at eps = -0.5 eV: E = {simple_zero:.4f} eV")
print(f"Its imaginary shift at {B:.0f} T = {shift_B:.3e} eV")
print(f"Its imaginary shift, probe of {probe} eV = {shift_p:.3e} eV")
print(f"T at that zero with voltage probe = {T_probe_simple:.3e}")
print(f"T at E_c, eps = {eps_N:.2f} eV, with voltage probe = {T_probe_N:.3e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Hopping beta = -2.50 eV, lead broadening Gamma = 0.50 eV
Random matrices: 200, of which with complex pairs: 36
Critical site energy, formula = -0.962250 eV
Critical site energy, from Green function = -0.962250 eV
Energy of the double zero E_c = 1.4434 eV
Zeros at eps = 0.00 eV: -2.5000, -0.0000, 2.5000 eV
Zeros at eps = -0.50 eV: -2.7201, 0.5229, 2.1972 eV
Zeros at eps = -0.90 eV: -2.8658, 1.1322, 1.7336 eV
Zeros at eps = -1.00 eV: -2.8993, 1.4496-0.2330i, 1.4496+0.2330i eV
Zeros at eps = -1.25 eV: -2.9787, 1.4894-0.6361i, 1.4894+0.6361i eV
Square-root law: (E-E_c)^2/(eps-eps_c) = 1.4434 eV
Half-splitting at eps_c + 1 meV = 0.03799 eV (real)
Half-splitting at eps_c - 1 meV = 0.03799 eV (imag)
Law for both half-splittings = 0.03799 eV
T ratio on doubling distance, mean of both sides, simple zero = 4.000
T ratio on doubling distance, mean of both sides, double zero = 16.000
T(E_c) ratio on doubling eps_c - eps = 4.003
Phase jumps in 0.1-3.0 eV at eps = -0.5, eps_c, -1.25 eV: [2, 0, 0]
T at E_c for eps = -1.25 eV: 4.172e-04
Minimum T of the dip there = 2.128e-04 at E = 1.056 eV
Winding at upper, lower zero, ordinary leads: [1, 1]
Winding at upper, lower zero, special left lead: [1, 0]
Special left self-energy = -2.0597-2.1518i eV
Para ring: numerator zeros -2.5000, 2.5000 eV
Para ring: T within 1 ueV of E = |beta|: 1.0000
Neglected effects (rough sizes):
eps_c, second-neighbour hopping -0.1 eV = -0.900 eV
eps_c, second-neighbour hopping +0.1 eV = -1.019 eV
eps_c, fixed Hamiltonian elements, neighbour overlap 0.25 = -1.130 eV
eps_c, hopping to modified atom +10 % = -1.480 eV
eps_c (bare), isolated ring, mean-field U = 4.0 eV: -1.238 eV
Zeros with that U at bare eps = -1.25 eV: -2.9206, 1.4145-0.1172i, 1.4145+0.1172i eV
Site energy of modified atom with that U = -0.972 eV
kT at 300 K = 0.02585 eV
Thermal T at E_c, eps = -1.25 eV, 300 K: 4.340e-04
Thermal T at E_c, eps = eps_c, 300 K: 5.264e-08
Flux phase at 10 T = 7.736e-04 rad
Simple zero at eps = -0.5 eV: E = 0.5229 eV
Its imaginary shift at 10 T = -9.109e-04 eV
Its imaginary shift, probe of 0.01 eV = 2.518e-04 eV
T at that zero with voltage probe = 4.998e-06
T at E_c, eps = -1.25 eV, with voltage probe = 5.807e-04
ALL CHECKS PASSED
```
